**Mapped rough film: gradient couplings tested in the original coordinates**

A hard-wall film of thickness W = L + h is mapped onto a flat film by u = Lz/W, which turns each in-plane derivative into ∂_i − g_iG, with g = ∇W/W and G = u∂_u + 1/2. The local-thickness approximation keeps the subband energies E_n(W) and omits the terms containing G_mn and K_mn, the matrix elements of G and −G². The program asserts the operator identity on an explicit function and the matrix elements by quadrature. It also solves a sinusoidal film by imposing zero amplitude on the curved wall, and asserts agreement with the mapped ground energy, the second-order shift and the intersubband anticrossing gap. For the 4 nm example, the full ground energy lies 0.180 meV above the local-thickness value. For an electron with 0.1 eV of in-plane energy, the omitted intersubband rate is 4.9 times the retained intrasubband rate. The closing lines size finite barriers, nonparabolicity, a transverse field, other valleys, degeneracy and screening from rough typical inputs. The other-valley values assume hard walls, and finite barriers would raise that population considerably. The screening factor uses a thin-sheet, long-wavelength formula, which overstates screening at the wavevector shown.

## Numerical verification

```python
# RESULT UNDER TEST
# A hard-wall film 0 < z < W(x,y) = L + h(x,y) maps exactly onto 0 < u < L by
# u = L z/W, psi = sqrt(L/W) phi.  In-plane derivatives become
# D_i = d_i - g_i G, with g_i = (d_i W)/W and G = u d/du + 1/2.
# The local-thickness approximation keeps E_n(W) and drops all terms in g:
# c_t [ G_mn ((div g) + 2 g.grad) + K_mn g^2 ],  K = -G^2,  c_t = hbar^2/(2 m_t).
# m_z, m_t: normal and in-plane masses; E_n: flat-film subband energies.
# Internal units: nm, eV, s.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import i0, j0

L = 4.0
mass_z, mass_t = 0.92, 0.19
rms, corr = 0.2, 2.0
temperature = 300.0
hbar_eVs = const.hbar / const.e
c_free = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
c_z, c_t = c_free / mass_z, c_free / mass_t
kT = const.k * temperature / const.e


def subband(n, width=L):
    return c_z * (n * np.pi / width)**2


E1, E2, E3 = subband(1), subband(2), subband(3)

# --- Operator identity on an explicit function with two in-plane directions
x, y, z, u = sp.symbols("x y z u", positive=True)
W_sym = 4 + sp.sin(x) * sp.cos(y) / 5
phi = x**3 * sp.sin(2 * u) + u**2 * sp.cos(x + 2 * y)
psi = sp.sqrt(4 / W_sym) * phi.subs(u, 4 * z / W_sym)


def covariant(f, s):
    return sp.diff(f, s) - sp.diff(W_sym, s) / W_sym * (u * sp.diff(f, u) + f / 2)


original = 2 * (sp.diff(psi, x, 2) + sp.diff(psi, y, 2)) + 5 * sp.diff(psi, z, 2)
mapped = sp.sqrt(4 / W_sym) * (
    2 * (covariant(covariant(phi, x), x) + covariant(covariant(phi, y), y))
    + 5 * (4 / W_sym)**2 * sp.diff(phi, u, 2))
point = {x: 0.7, y: 0.4, z: 1.3}
u_point = float((4 * z / W_sym).subs(point))
left = float(original.subs(point).evalf())
right = float(mapped.subs({x: 0.7, y: 0.4, u: u_point}).evalf())
assert abs(left - right) < 1e-10 * max(1, abs(left))

# Norm preservation for one local thickness
width = 4.7
norm_z = quad(lambda s: (L / width) * (np.sin(2 * L * s / width) + s)**2, 0, width)[0]
norm_u = quad(lambda s: (np.sin(2 * s) + s * width / L)**2, 0, L)[0]
assert abs(norm_z - norm_u) < 1e-9


# --- Matrix elements: closed forms against quadrature
def coupling_matrices(count):
    n = np.arange(1, count + 1, dtype=float)
    m, k = n[:, None], n[None, :]
    sign = (-1.0)**(m + k)
    gap = k**2 - m**2 + np.eye(count)
    G = sign * 2 * m * k / gap
    K = sign * 4 * m * k * (m**2 + k**2) / gap**2
    np.fill_diagonal(G, 0)
    np.fill_diagonal(K, n**2 * np.pi**2 / 3 + 0.25)
    return G, K


nodes, weights = np.polynomial.legendre.leggauss(160)
nodes, weights = (nodes + 1) * L / 2, weights * L / 2
orders = np.arange(1, 7)[:, None]
chi = np.sqrt(2 / L) * np.sin(orders * np.pi * nodes / L)
slope_chi = np.sqrt(2 / L) * orders * np.pi / L * np.cos(orders * np.pi * nodes / L)
G_chi = nodes * slope_chi + chi / 2
G_quad = (chi * weights) @ G_chi.T
K_quad = (G_chi * weights) @ G_chi.T
G6, K6 = coupling_matrices(6)
assert np.allclose(G_quad, G6, atol=1e-9)
assert np.allclose(K_quad, K6, atol=1e-8)
many = np.arange(2, 200001, dtype=float)
G_to_1_sq = (2 * many / (many**2 - 1))**2
assert abs(G_to_1_sq.sum() - K6[0, 0]) < 1e-4   # truncated tail is about 2e-5

# On-shell gradient coupling equals the wall-derivative coupling
end_slope = (np.sqrt(2 / L) * orders * np.pi / L * np.cos(orders * np.pi)).ravel()
for m in range(1, 5):
    for n in range(1, 5):
        if m != n:
            k_initial_sq = 20.0
            k_final_sq = k_initial_sq + (subband(n) - subband(m)) / c_t
            gradient = -c_t * (k_final_sq - k_initial_sq) * G_quad[m-1, n-1] / L
            wall = -c_z * end_slope[m-1] * end_slope[n-1]
            assert abs(gradient - wall) < 1e-9
step = 1e-5
dE1 = (subband(1, L + step) - subband(1, L - step)) / (2 * step)
assert abs(dE1 + c_z * end_slope[0]**2) < 1e-8


# --- Original-coordinate solution: exact bulk waves forced to zero on the wall
def wall_determinant(energy, bloch, amp, q, nh=8):
    xs = 2 * np.pi * np.arange(128) / (128 * q)
    wall_height = L + amp * np.cos(q * xs)
    j = np.arange(-nh, nh + 1)
    p = np.sqrt((energy - c_t * (bloch + j * q)**2) / c_z + 0j)
    waves = (np.sin(np.outer(wall_height, p)) / p).real / np.cosh(p.imag * L)
    phase = np.cos((j[:, None] - j[None, :]) * q * xs[:, None, None])
    return np.linalg.det(np.einsum("xij,xj->ij", phase, waves) / len(xs))


def wall_roots(low, high, bloch, amp, q, nh=8, count=41):
    grid = np.linspace(low, high, count)
    values = [wall_determinant(e, bloch, amp, q, nh) for e in grid]
    return [brentq(wall_determinant, grid[i], grid[i+1], args=(bloch, amp, q, nh),
                   xtol=1e-15, rtol=1e-13)
            for i in range(count - 1) if values[i] * values[i+1] < 0]


# --- Mapped-film solution in subbands and plane waves
def mapped_ground(amp, q, G, K, nh=6):
    xs = 2 * np.pi * np.arange(256) / (256 * q)
    thickness = L + amp * np.cos(q * xs)
    g = -amp * q * np.sin(q * xs) / thickness
    j = np.arange(-nh, nh + 1)
    diff = j[:, None] - j[None, :]
    wave = np.exp(-1j * diff[..., None] * q * xs)

    def fourier(f):
        return np.mean(f * wave, axis=-1)

    count = len(G)
    ham = np.kron(np.diag(c_t * (j * q)**2), np.eye(count)).astype(complex)
    ham += np.kron(fourier((L / thickness)**2), np.diag(subband(np.arange(1, count+1))))
    k_sum = (j[:, None] + j[None, :]) * q
    ham += c_t * (np.kron(1j * k_sum * fourier(g), G) + np.kron(fourier(g**2), K))
    return np.linalg.eigvalsh(ham)[0]


period, amplitude = 8.0, 0.15
q_wall = 2 * np.pi / period
G30, K30 = coupling_matrices(30)
zero = np.zeros_like(G30)
energy_local = mapped_ground(amplitude, q_wall, zero, zero)
energy_diagonal = mapped_ground(amplitude, q_wall, zero, np.diag(np.diag(K30)))
energy_full = mapped_ground(amplitude, q_wall, G30, K30)
direct = wall_roots(0.9 * E1, 1.1 * E1, 0.0, amplitude, q_wall)
direct_small = wall_roots(0.9 * E1, 1.1 * E1, 0.0, amplitude, q_wall, nh=6)
assert len(direct) == 1 and len(direct_small) == 1
energy_direct = direct[0]
assert abs(energy_direct - direct_small[0]) < 1e-6 * E1
assert abs(energy_full - energy_direct) < 1e-5 * E1   # finite subband basis
assert abs(energy_local - energy_direct) > 1e-3 * E1  # local thickness really fails


# --- Second-order gradient shift per unit height variance
def gradient_shift(q):
    ratio = c_t * q**2 / E1
    kL = np.pi * np.sqrt(ratio - 1 + 0j)
    return E1 / L**2 * ((2 * kL / np.tanh(kL)).real - 3 + 4 / ratio)


spacing = E1 * (many**2 - 1)
for q in (0.1, 0.3, q_wall, 2.0):
    eps = c_t * q**2
    summed = np.sum(G_to_1_sq * eps * spacing / (spacing + eps)) / L**2
    assert abs(summed / gradient_shift(q) - 1) < 1e-3
small = 0.02
small_root = wall_roots(0.9 * E1, 1.1 * E1, 0.0, small, q_wall)[0]
retained = small**2 / 2 * E1 / L**2 * (3 - 4 * E1 / (c_t * q_wall**2))
second_order = retained + small**2 / 2 * gradient_shift(q_wall)
assert abs((small_root - E1) / second_order - 1) < 0.01

# --- Intersubband coupling seen as an anticrossing in original coordinates
k_one = ((E2 - E1) / c_t + q_wall**2) / (2 * q_wall)
crossing = E1 + c_t * k_one**2
pair = wall_roots(crossing - 1e-3, crossing + 1e-3, k_one - q_wall, small, q_wall)
assert len(pair) == 2
gap_direct = pair[1] - pair[0]
gap_formula = 2 * (small / 2) * 2 * np.sqrt(E1 * E2) / L
assert abs(gap_direct / gap_formula - 1) < 0.01


# --- Random roughness: C(r) = rms^2 exp(-r^2/corr^2)
def spectrum(q):
    return np.pi * rms**2 * corr**2 * np.exp(-(q * corr)**2 / 4)


for q in (0.3, 1.1):
    transform = quad(lambda r: 2*np.pi*r*rms**2*np.exp(-(r/corr)**2)*j0(q*r), 0, 16)[0]
    assert abs(transform - spectrum(q)) < 1e-8
slope_variance = quad(lambda q: q**3 * spectrum(q) / (2 * np.pi), 0, 12)[0]
assert abs(slope_variance - 4 * rms**2 / corr**2) < 1e-8
diagonal_mean = c_t * K6[0, 0] * slope_variance / L**2
net_mean = quad(lambda q: q * spectrum(q) * gradient_shift(q) / (2*np.pi),
                1e-3, 8, limit=200)[0]
assert 0 < net_mean < diagonal_mean

kinetic = 0.1
k_initial = np.sqrt(kinetic / c_t)


def rate(final):
    k_final = np.sqrt((kinetic + E1 - subband(final)) / c_t)
    strength = 2 * np.sqrt(E1 * subband(final)) / L
    angular = np.pi * rms**2 * corr**2 * np.exp(-(k_initial**2 + k_final**2)*corr**2/4)
    angular *= i0(k_initial * k_final * corr**2 / 2)
    return strength**2 * angular / (2 * c_t * hbar_eVs), k_final


rate_intra, k_intra = rate(1)
rate_inter, k_inter = rate(2)
dk, broad = 0.005, 0.002
axis = np.arange(-1.2, 1.2 + dk / 2, dk)
kx, ky = np.meshgrid(axis, axis)
for final, formula in ((1, rate_intra), (2, rate_inter)):
    mismatch = c_t * (kx**2 + ky**2) + subband(final) - E1 - kinetic
    delta = np.exp(-mismatch**2 / (2*broad**2)) / (broad * np.sqrt(2*np.pi))
    element = c_z * end_slope[0] * end_slope[final-1]
    total = np.sum(element**2 * spectrum(np.hypot(kx-k_initial, ky)) * delta)
    total *= 2 * np.pi / hbar_eVs * dk**2 / (4 * np.pi**2)
    assert abs(total / formula - 1) < 0.005  # finite energy broadening
thermal_fraction = np.exp(-(E2 - E1) / kT)

# --- Sizes of neglected effects, using rough typical silicon/oxide inputs
barrier, mass_barrier, alpha = 3.0, 0.5, 0.5
field_MV_cm, density_cm2, permittivity = 0.1, 1e12, 11.7


def finite_ground(thickness):
    def match(energy):
        p = np.sqrt(energy / c_z)
        decay = np.sqrt((barrier - energy) * mass_barrier / c_free)
        return p / mass_z * np.tan(p * thickness / 2) - decay / mass_barrier
    return brentq(match, 1e-8, subband(1, thickness) * (1 - 1e-9), xtol=1e-14)


E1_finite = finite_ground(L)
dE1_finite = (finite_ground(L + 1e-3) - finite_ground(L - 1e-3)) / 2e-3
barrier_rate_factor = (dE1_finite / dE1)**2
z12 = abs(np.sum(weights * chi[0] * nodes * chi[1]))
field_coupling = field_MV_cm * 0.1 * z12        # 1 MV/cm = 0.1 V/nm
E1_other = c_free / mass_t * (np.pi / L)**2
other_ratio = 2 * np.sqrt(mass_z / mass_t) * np.exp(-(E1_other - E1) / kT)
dos = 2 / (2 * np.pi * c_t)                    # two valleys, two spins
occupation = 1 - np.exp(-density_cm2 * 1e-14 / (dos * kT))
screen_q = const.e * 1e9 / (2 * const.epsilon_0 * permittivity) * dos * occupation
typical_q = np.sqrt(2) * k_initial
screen_factor = (1 + screen_q / typical_q)**-2

print(f"film thickness L = {L:.2f} nm; m_z = {mass_z:.2f}, m_t = {mass_t:.2f} m_e")
print(f"rms roughness = {rms:.2f} nm; correlation length = {corr:.2f} nm")
print(f"temperature = {temperature:.0f} K; kT = {kT:.5f} eV")
print(f"hbar^2/(2 m_z) = {c_z:.5f}; hbar^2/(2 m_t) = {c_t:.5f} eV nm^2")
print(f"E1, E2, E3 = {E1:.5f}, {E2:.5f}, {E3:.5f} eV")
print(f"E2 - E1 = {E2-E1:.5f} eV")
print(f"G_12 = {G6[0,1]:.5f}; K_11 = {K6[0,0]:.5f}; K_12 = {K6[0,1]:.5f} (no unit)")
print("SINUSOIDAL WALL")
print(f"amplitude = {amplitude:.3f} nm; period = {period:.2f} nm; q = {q_wall:.5f} nm^-1")
print(f"roughness kinetic energy = {c_t*q_wall**2:.5f} eV")
print(f"ground energy, local thickness = {energy_local:.8f} eV")
print(f"ground energy, plus diagonal slope term = {energy_diagonal:.8f} eV")
print(f"ground energy, full mapped film = {energy_full:.8f} eV")
print(f"ground energy, original coordinates = {energy_direct:.8f} eV")
print(f"full minus local energy = {(energy_full-energy_local)*1e3:.5f} meV")
print(f"second-order gradient shift = {amplitude**2/2*gradient_shift(q_wall)*1e3:.5f} meV")
print(f"anticrossing test amplitude = {small:.3f} nm")
print(f"subband-1 crossing wavevector = {k_one:.5f} nm^-1; energy = {crossing:.5f} eV")
print(f"anticrossing gap, original coordinates = {gap_direct*1e3:.5f} meV")
print(f"anticrossing gap, first-order formula = {gap_formula*1e3:.5f} meV")
print("RANDOM ROUGHNESS")
print(f"rms slope = {np.sqrt(slope_variance):.5f} (no unit)")
print(f"mass-scaled rms slope = {np.sqrt(slope_variance*mass_z/mass_t):.5f} (no unit)")
print(f"rms linear local-thickness energy = {2*E1*rms/L*1e3:.4f} meV")
print(f"mean diagonal slope energy = {diagonal_mean*1e3:.4f} meV")
print(f"net second-order gradient shift = {net_mean*1e3:.4f} meV")
print(f"initial in-plane energy = {kinetic:.3f} eV; k = {k_initial:.5f} nm^-1")
print(f"final k in subband 1, 2 = {k_intra:.5f}, {k_inter:.5f} nm^-1")
print(f"coupling per height 1-1, 1-2 = {2*E1/L:.6f}, {2*np.sqrt(E1*E2)/L:.6f} eV/nm")
print(f"retained intrasubband rate = {rate_intra:.4e} s^-1")
print(f"omitted intersubband rate = {rate_inter:.4e} s^-1")
print(f"omitted/retained rate = {rate_inter/rate_intra:.4f} (no unit)")
print(f"subband-1 thermal fraction above threshold = {thermal_fraction:.5f} (no unit)")
print("NEGLECTED EFFECTS")
print(f"barrier = {barrier:.2f} eV; barrier mass = {mass_barrier:.2f} m_e")
print(f"finite-barrier E1 = {E1_finite:.5f} eV")
print(f"finite/hard intrasubband rate from dE1/dL = {barrier_rate_factor:.4f} (no unit)")
print(f"nonparabolicity = {alpha:.2f} eV^-1; times total energy = {alpha*(E1+kinetic):.4f}")
print(f"field = {field_MV_cm:.2f} MV/cm; 1-2 field coupling = {field_coupling:.5f} eV")
print(f"hard-wall other-valley ground energy = {E1_other:.5f} eV")
print(f"hard-wall other/lowest valley population = {other_ratio:.4f} (nondegenerate, no unit)")
print(f"sheet density = {density_cm2:.2e} cm^-2; one-subband band-bottom occupation = {occupation:.4f}")
print(f"relative permittivity = {permittivity:.1f}; screening q = {screen_q:.4f} nm^-1")
print(f"screened/bare intra rate, thin-sheet long-wave formula (overscreens), at q = {typical_q:.4f} nm^-1: {screen_factor:.4f}")
print("finished without a failed check")
```

Running it gives:

```
film thickness L = 4.00 nm; m_z = 0.92, m_t = 0.19 m_e
rms roughness = 0.20 nm; correlation length = 2.00 nm
temperature = 300 K; kT = 0.02585 eV
hbar^2/(2 m_z) = 0.04141; hbar^2/(2 m_t) = 0.20053 eV nm^2
E1, E2, E3 = 0.02555, 0.10218, 0.22991 eV
E2 - E1 = 0.07664 eV
G_12 = -1.33333; K_11 = 3.53987; K_12 = -4.44444 (no unit)
SINUSOIDAL WALL
amplitude = 0.150 nm; period = 8.00 nm; q = 0.78540 nm^-1
roughness kinetic energy = 0.12369 eV
ground energy, local thickness = 0.02558461 eV
ground energy, plus diagonal slope term = 0.02589254 eV
ground energy, full mapped film = 0.02576484 eV
ground energy, original coordinates = 0.02576482 eV
full minus local energy = 0.18023 meV
second-order gradient shift = 0.18217 meV
anticrossing test amplitude = 0.020 nm
subband-1 crossing wavevector = 0.63600 nm^-1; energy = 0.10666 eV
anticrossing gap, original coordinates = 0.51090 meV
anticrossing gap, first-order formula = 0.51091 meV
RANDOM ROUGHNESS
rms slope = 0.20000 (no unit)
mass-scaled rms slope = 0.44010 (no unit)
rms linear local-thickness energy = 2.5546 meV
mean diagonal slope energy = 1.7746 meV
net second-order gradient shift = 0.7743 meV
initial in-plane energy = 0.100 eV; k = 0.70618 nm^-1
final k in subband 1, 2 = 0.70618, 0.34134 nm^-1
coupling per height 1-1, 1-2 = 0.012773, 0.025546 eV/nm
retained intrasubband rate = 1.4490e+11 s^-1
omitted intersubband rate = 7.1127e+11 s^-1
omitted/retained rate = 4.9087 (no unit)
subband-1 thermal fraction above threshold = 0.05159 (no unit)
NEGLECTED EFFECTS
barrier = 3.00 eV; barrier mass = 0.50 m_e
finite-barrier E1 = 0.02346 eV
finite/hard intrasubband rate from dE1/dL = 0.7746 (no unit)
nonparabolicity = 0.50 eV^-1; times total energy = 0.0628
field = 0.10 MV/cm; 1-2 field coupling = 0.00721 eV
hard-wall other-valley ground energy = 0.12369 eV
hard-wall other/lowest valley population = 0.0988 (nondegenerate, no unit)
sheet density = 1.00e+12 cm^-2; one-subband band-bottom occupation = 0.2163
relative permittivity = 11.7; screening q = 0.2655 nm^-1
screened/bare intra rate, thin-sheet long-wave formula (overscreens), at q = 0.9987 nm^-1: 0.6241
finished without a failed check
```
